# Threshold speed for electronic stopping in the Levine-Louie model

An ion implanted in a solid loses energy both to the electrons and in collisions with nuclei. In a metal the electronic loss persists down to very low speeds, because electron-hole pairs of arbitrarily small energy are available, and the stopping force is then proportional to the speed. In a semiconductor every free pair costs at least the gap; bound pairs (excitons) lie somewhat lower and are left out here. A slow ion can pay this cost only by transferring a large momentum, and the electrons accept large momenta only at an additional kinetic cost. In a uniform medium this competition sets a lowest speed for electronic stopping. The Levine-Louie dielectric function is simple enough for that speed to be found in closed form up to one algebraic root.

## Setting and conventions

Atomic units are used in the algebra (\(\hbar=m_e=e=1\)). A point charge \(Z\) moves at constant velocity \(\mathbf v\) through a uniform medium at zero temperature, which responds linearly with dielectric function \(\varepsilon=\varepsilon_1+i\varepsilon_2\). Fields vary as \(e^{i\mathbf q\cdot\mathbf r-i\omega t}\), so \(\varepsilon_2\ge0\) for \(\omega>0\).

**Stopping force.** The induced potential is
\[
\phi(\mathbf r,t)=\int\!\frac{d^3q}{(2\pi)^3}\frac{4\pi Z}{q^2}\Big[\frac1{\varepsilon(q,\mathbf q\cdot\mathbf v)}-1\Big]e^{i\mathbf q\cdot(\mathbf r-\mathbf vt)} .
\]
The stopping \(S\) is minus the component of \(-Z\nabla\phi\) along \(\mathbf v\), taken at the ion. The gradient brings down \(i\mathbf q\cdot\mathbf v/v\), which is odd in \(\mathbf q\). The real part of \(1/\varepsilon\) is even in frequency and drops out, leaving
\[
S=Z^2\!\int\!\frac{d^3q}{(2\pi)^3}\frac{4\pi}{q^2}\,\frac{\mathbf q\cdot\mathbf v}{v}\,\mathrm{Im}\frac{-1}{\varepsilon(q,\mathbf q\cdot\mathbf v)} .
\]
With \(\omega=qv\cos\theta\), \(d^3q=2\pi q^2\,dq\,d\omega/(qv)\). The integrand is even in \(\omega\), so
\[
S=\frac{2Z^2}{\pi v^2}\int_0^\infty\frac{dq}{q}\int_0^{qv}\omega\,\mathrm{Im}\frac{-1}{\varepsilon(q,\omega)}\,d\omega. \tag{1}
\]

**Metallic absorption.** In a free-electron gas with Fermi wavenumber \(k_F\), a pair made by lifting an electron from \(\mathbf k\) to \(\mathbf k+\mathbf q\) has energy \(u=qk_z+q^2/2\), with \(z\) along \(\mathbf q\). In the random-phase approximation
\[
\varepsilon_2^L(q,u)=\frac{1}{\pi q^2}\int_{k<k_F<|\mathbf k+\mathbf q|}\! d^3k\;\delta\big(u-qk_z-\tfrac{q^2}{2}\big).
\]
The delta function fixes \(k_z=p\equiv u/q-q/2\) and gives a factor \(1/q\). An occupied initial state requires \(k_\perp^2<k_F^2-p^2\). An empty final state requires \(k_\perp^2>k_F^2-(p+q)^2=k_F^2-p^2-2u\). The area left is \(\pi\min(k_F^2-p^2,\,2u)\), hence
\[
\varepsilon_2^L(q,u)=\frac{\min(k_F^2-p^2,\;2u)}{q^3}\quad(|p|<k_F), \tag{2}
\]
and zero otherwise. Absorption therefore occupies
\[
u_e(q)<u<\tfrac{q^2}{2}+qk_F,\qquad u_e(q)=\max\!\big(0,\tfrac{q^2}{2}-qk_F\big). \tag{3}
\]

**Levine-Louie model.** For a gap \(g>0\) the absorption is shifted:
\[
\varepsilon_2(q,\omega)=\begin{cases}0,&0<\omega<g,\\ \varepsilon_2^L\big(q,\sqrt{\omega^2-g^2}\big),&\omega>g,\end{cases} \tag{4}
\]
and \(\varepsilon_1\) follows from causality. A metallic pair energy \(u\) thus becomes \(\omega=\sqrt{g^2+u^2}\).

## Two lemmas

**Lemma 1.** \(\varepsilon(q,\omega)=\varepsilon^L\big(q,\sqrt{\omega^2-g^2}\big)\), with a positive imaginary argument when \(\omega<g\).

*Proof.* The Kramers-Kronig relation is
\[
\varepsilon_1(q,\omega)=1+\frac2\pi\,P\!\!\int_0^\infty\frac{\omega'\varepsilon_2(q,\omega')}{\omega'^2-\omega^2}\,d\omega' . \tag{5}
\]
Put \(\omega'^2=g^2+u^2\). Then \(\omega'd\omega'=u\,du\) and \(\omega'^2-\omega^2=u^2-(\omega^2-g^2)\). The integral becomes the metallic one at squared frequency \(\omega^2-g^2\). If this is negative, the denominator is \(u^2+\eta^2\) with \(\eta^2=g^2-\omega^2\), which is the metallic function at \(i\eta\). \(\square\)

At \(\omega=0\) and \(q\to0\) the values of \(u\) in (3) are small beside \(g\), so \(\varepsilon\to1+\frac{2}{\pi g^2}\int u\,\varepsilon_2^L\,du\). By the pair formula this integral is \((\pi q^2)^{-1}\) times the sum of \(qk_z+q^2/2\) over occupied \(\mathbf k\). Terms with occupied final states may be included, since \(\mathbf k\) and \(-\mathbf k-\mathbf q\) cancel. The term in \(k_z\) averages to zero, which leaves \(\frac{1}{\pi q^2}\frac{q^2}{2}\frac{4\pi k_F^3}{3}=\frac{2k_F^3}{3}=\frac{\pi\omega_p^2}{2}\), where \(\omega_p^2=4\pi n\) and \(n=k_F^3/3\pi^2\). Therefore
\[
\varepsilon(q\to0,0)=1+\omega_p^2/g^2. \tag{6}
\]

**Lemma 2.** Let \(\omega_{\min}(q)=\sqrt{g^2+u_e(q)^2}\). For \(0<\omega<\omega_{\min}(q)\) the loss function \(\mathrm{Im}(-1/\varepsilon)\) vanishes.

*Proof.* By (3) and (4), \(\varepsilon_2=0\) there. In (5) absorption occurs only at \(\omega'\ge\omega_{\min}>\omega\), so the integrand is nonnegative and \(\varepsilon_1\ge1\). Since \(\varepsilon\) has no zero, there is no undamped collective mode either. \(\square\)

The second half matters: without it, a plasmon below the pair edge could have carried energy away.

## The threshold

**Theorem.** Under the stated assumptions \(S=0\) for \(v\le v_{th}\) and \(S>0\) for \(v>v_{th}\), where
\[
v_{th}^2=\frac{g^2}{q_*^2}+\Big(\frac{q_*}{2}-k_F\Big)^2,\qquad q_*^3(q_*-2k_F)=4g^2, \tag{7}
\]
and \(q_*\) is the single root above \(2k_F\). For \(g\ll k_F^2\),
\[
v_{th}=\frac{g}{2k_F}\Big[1-\frac{g^2}{8k_F^4}+\dots\Big]. \tag{8}
\]

*Proof.* At momentum transfer \(q\), (1) contains only frequencies below \(qv\). If \(qv\le\omega_{\min}(q)\) for every \(q\), Lemma 2 makes the whole integral vanish. The threshold is therefore
\[
v_{th}=\min_q\,\omega_{\min}(q)/q .
\]
For \(q\le2k_F\) the ratio is \(g/q\), which falls as \(q\) grows. For \(q>2k_F\) its square is \(W(q)=g^2/q^2+(q/2-k_F)^2\), with
\[
W'(q)=-\frac{2g^2}{q^3}+\frac q2-k_F=\frac{q^3(q-2k_F)-4g^2}{2q^3}.
\]
The product \(q^3(q-2k_F)\) rises steadily from zero at \(2k_F\), so \(W'\) changes sign once, from negative to positive. That point is the minimum over all \(q\), which gives (7).

If \(v>v_{th}\), then \(qv>\omega_{\min}(q)\) on an interval around \(q_*\). Frequencies just above the edge have \(\varepsilon_2>0\) and finite \(\varepsilon\), so they contribute a positive amount. No part of (1) is negative, and hence \(S>0\).

For a small gap write \(q_*=2k_F+\delta\). Equation (7) gives \(\delta=4g^2/q_*^3\simeq g^2/(2k_F^3)\). Then
\[
v_{th}^2\simeq\frac{g^2}{4k_F^2}\Big(1-\frac{\delta}{k_F}\Big)+\frac{\delta^2}{4}
=\frac{g^2}{4k_F^2}-\frac{g^4}{8k_F^6}+\frac{g^4}{16k_F^6}
=\frac{g^2}{4k_F^2}\Big(1-\frac{g^2}{4k_F^4}\Big),
\]
and the square root is (8). \(\square\)

In ordinary units the limit is \(v_{th}\to E_g/(2\hbar k_F)\). The wavenumber \(2k_F\) spans the Fermi sphere, and is the largest momentum that a metallic pair can take at vanishing energy. With \(E_F=k_F^2/2\) the correction in (8) is \((E_g/E_F)^2/32\). The full ratio of \(v_{th}\) to \(E_g/(2\hbar k_F)\) is 0.9925 at \(E_g/E_F=0.5\) and 0.920 at \(E_g/E_F=2\), so the simple formula remains serviceable well beyond its strict regime.

In the opposite limit, \(g\gg k_F^2\), the root tends to \(q_*\simeq\sqrt{2g}\). The two terms of (7) both tend to \(g/2\), and \(v_{th}\to\sqrt g\). The Fermi sphere has dropped out, and the balance is between the gap and the recoil energy \(q^2/2\) of a single electron.

For \(k_F=1\) and \(g=0.5\), (7) gives \(q_*=2.1069\) and \(v_{th}=0.24326\). A direct search on a grid of allowed pairs for the smallest \(\sqrt{g^2+u^2}/q\) reproduces this speed within one part in \(10^5\).

## How stopping sets in

With \(\omega\,d\omega=u\,du\) and Lemma 1, (1) becomes
\[
S=\frac{2Z^2}{\pi v^2}\int\frac{dq}{q}\int_0^{\sqrt{q^2v^2-g^2}}u\,\mathrm{Im}\frac{-1}{\varepsilon^L(q,u)}\,du, \tag{9}
\]
over those \(q\) for which the upper limit is real. The gap enters (9) through this limit alone. For \(v<k_F\) the limit lies below the upper edge in (3), so no undamped plasmon is reached.

**Proposition 1.** As \(v\to v_{th}\) from above at fixed \(g\),
\[
S\simeq\frac{32\sqrt2\,Z^2k_Fu_*}{15\pi v_{th}^2q_*^5\varepsilon_*^2}\,\frac{A^{5/2}}{\sqrt K},\quad
A=\frac{q_*^2v_{th}(v-v_{th})}{u_*},\quad K=1+\frac{g^2v_{th}^2}{u_*^3}, \tag{10}
\]
with \(u_*=u_e(q_*)\) and \(\varepsilon_*=\varepsilon^L(q_*,u_*)\), which is real.

*Proof.* Just above the edge \(p=-k_F+(u-u_e)/q\), so (2) gives \(\varepsilon_2^L\simeq2k_F(u-u_e)/q^4\). Let \(D(q)=\sqrt{q^2v^2-g^2}-u_e(q)\) be the accessible range of \(u\). The inner integral in (9) is \(u_*k_FD^2/(q_*^4\varepsilon_*^2)\). At \(v=v_{th}\), \(D\) has its maximum, zero, at \(q_*\). Its second derivative there is \(-g^2v_{th}^2/u_*^3-1=-K\), because \(\sqrt{q^2v^2-g^2}\) has second derivative \(-g^2v^2/(q^2v^2-g^2)^{3/2}\) and \(u_e''=1\). Raising \(v\) adds \(A\), since \(\partial\sqrt{q^2v^2-g^2}/\partial v=q^2v/u_*\) at \(q_*\). Thus \(D\simeq A-Kx^2/2\) with \(x=q-q_*\), and
\[
\int D^2dx=A^2\sqrt{\frac{2A}{K}}\int_{-1}^1(1-t^2)^2dt=\frac{16}{15}\sqrt{\frac2K}\,A^{5/2}.
\]
Multiplication by \(2Z^2/(\pi v_{th}^2q_*)\) gives (10). \(\square\)

This expansion needs \(x\ll q_*-2k_F\), a very narrow window when the gap is small. The power law nevertheless survives outside it.

**Proposition 2.** For \(g\ll k_F^2\) and \(r=v/v_{th}-1\ll1\), with no condition on \(r\) relative to \((g/k_F^2)^2\),
\[
S\simeq\frac{8\sqrt2}{15\pi}\,\frac{Z^2g}{k_F\,\varepsilon_0^2}\,r^{5/2},\qquad \varepsilon_0=\varepsilon^L(2k_F,0)=1+\frac1{2\pi k_F}. \tag{11}
\]

*Proof.* Set \(q=2k_F+w/k_F\) and \(v=(g/2k_F)(1+r')\). To leading order \(k_F^2-p^2=u-w\), and (2) reads
\[
8k_F^3\,\varepsilon_2^L=(u-w)_+-(-u-w)_+,
\]
where \((\cdot)_+\) keeps positive values. The limit \(u^2<q^2v^2-g^2\simeq2g^2(r'+w/2k_F^2)\) means \(w>w_0=k_F^2u^2/g^2-2k_F^2r'\). Integration over \(w\) gives \(\frac12[(u-w_0)_+^2-(-u-w_0)_+^2]\). As \(w_0\) is even in \(u\), the second term extends the first to negative \(u\):
\[
F=\tfrac12\int_{-\infty}^{\infty}u\,(u-w_0)_+^2\,du .
\]
Completing the square, \(u-w_0=B-c(u-\frac1{2c})^2\) with \(c=k_F^2/g^2\) and \(B=2k_F^2r'+g^2/4k_F^2\). By (8), \(B=2k_F^2r\). Hence \(F=\frac12\cdot\frac1{2c}\cdot\frac{16}{15}B^{5/2}c^{-1/2}=\frac4{15}B^{5/2}c^{-3/2}\). With \(dq/q=dw/2k_F^2\) and \(v^2\simeq g^2/4k_F^2\),
\[
S\simeq\frac{8Z^2k_F^2}{\pi g^2}\,\frac{F}{16k_F^5\varepsilon_0^2},
\]
which is (11). Finally, at \(q=2k_F\), (2) gives \(\varepsilon_2^L=(u-u^2/4k_F^2)/8k_F^3\) for \(0<u<4k_F^2\), so \(\varepsilon_0=1+\frac2\pi\int\varepsilon_2^L\,du/u=1+1/(2\pi k_F)\). \(\square\)

Inserting the small-gap values of \(q_*\), \(u_*\), \(A\) and \(K\) in (10) gives the same coefficient. Proposition 1 thereby covers values of \(r\) so small that the higher terms dropped from (8) would matter in \(B\). The soft onset means that a measurement of finite sensitivity would, in this model, find an apparent threshold above the true one.

## Protons in a CdTe-like medium

Take rough values for CdTe: lattice constant 6.5 Å, eight valence electrons per formula unit and a gap of 1.5 eV. Four formula units per cubic cell give
\[
n=\frac{32}{(6.5)^3}=0.1165\ \text{Å}^{-3},\qquad k_F=(3\pi^2n)^{1/3}=1.511\ \text{Å}^{-1},
\]
and \(E_F=8.70\) eV. With \(\hbar=0.6582\) eV fs,
\[
\frac{E_g}{2\hbar k_F}=\frac{1.5}{2(0.6582)(1.511)}=0.754\ \text{Å/fs}.
\]
The full formula gives 0.753 Å/fs, or 0.0344 atomic units. The relative reduction agrees with \((0.1724)^2/32\approx0.0009\). A proton has this speed at about 30 eV, and an arsenic ion at about 2.2 keV.

At fixed density, the linear-response stopping of a proton in eV/Å is:

| \(v/v_{th}\) | gap 1.5 eV | no gap |
|---|---|---|
| 0.95 | 0 | 0.231 |
| 1.05 | 0.00030 | 0.255 |
| 1.5 | 0.050 | 0.365 |
| 2 | 0.168 | 0.488 |
| 5 | 1.04 | 1.24 |

At 5% above threshold the stopping is about 0.1% of the gapless value; at twice the threshold it is about a third. At the 5% point, law (10) exceeds the integral (9) by 10% of the latter. That point lies far outside the narrow window of Proposition 1, but law (11) still applies and exceeds (9) by the same 10%. The excess is a correction of order \(r\) that hardly depends on the gap: about 2% at \(r=0.01\) and 40% at \(r=0.2\).

**Comparison with the real material.** Within the model, the choice of gap is ambiguous. With 1.5 eV, (6) gives a static electronic dielectric constant of 72, against roughly 7 for CdTe. Matching 7 requires \(g=\omega_p/\sqrt6=12.675/\sqrt6=5.17\) eV. This raises the threshold to 2.57 Å/fs, a proton energy of about 346 eV. One parameter cannot describe both the lowest excitation and the average screening, so the model gives the threshold only within a factor of a few. The model also offers pairs at the minimum gap all over the Fermi surface, whereas CdTe has them only near the zone centre. At a few times the threshold the 1.5 eV column should therefore be expected to overstate the linear-response stopping of the crystal severalfold. For LiF, with lattice constant 4.03 Å, eight valence electrons per formula unit (\(k_F=1.29\) atomic units) and a gap of about 14 eV, the same recipe gives 0.20 atomic units, about twice the apparent threshold near 0.1 reported for protons. At a given speed the energy is proportional to the ion's mass, so an arsenic ion has the higher of the two CdTe threshold speeds, 2.57 Å/fs, at about 26 keV. A proton implanted at 10 keV therefore reaches either threshold only after losing most of its energy, whereas a heavy ion of the same energy may start below the higher one. A slow heavy ion is not a weak point charge, however: it carries bound electrons and can excite electrons in close collisions, so its electronic loss need not vanish there.

A crystal also breaks the assumption of uniformity. Its electron states contain momenta shifted by reciprocal lattice vectors. Adding the shortest of these, 1.674 Å\(^{-1}\), to \(2k_F\) would give 0.64 of the threshold, but that free-electron picture does not describe CdTe. Its gap is direct, so a pair at the gap energy carries exactly a reciprocal vector \(\mathbf G\) and becomes accessible at \(v=E_g/(\hbar|\mathbf G|)\) for motion along \(\mathbf G\). This is 1.81 times the model threshold for the shortest vector, 0.94 times for (311) and 0.72 times for (331). Longer vectors lower it further, with strengths not calculated here, so a strict threshold should not be expected in a crystal. Halving the gap at fixed \(k_F\) halves the threshold. This is only a crude stand-in for a midgap defect level, whose localised state is spread over momentum and is not limited by \(2k_F\). A locally halved density at the fixed gap of 1.5 eV raises it by 26%.

Two further corrections, from recoil and from temperature, are small. An ion of mass \(M\) loses \(\omega=qv-q^2/2M\), so the quantity to minimise is \(\omega_{\min}/q+q/2M\). To first order the threshold rises by \(q_*/2M\simeq k_F/M\), which is 1.3% for a proton. At 300 K the carrier factor \(e^{-E_g/2k_BT}\) is about \(3\times10^{-13}\), so intrinsic carriers are negligible; doping is a separate matter. The coupling \(e^2/\hbar v_F=1.25\) is not small, so the tabulated stopping magnitudes are only indicative. In linear response the charge \(Z\) scales the stopping but leaves its threshold unchanged. Collisions with nuclei, which slow and deflect the ion, are outside this calculation. The numerical output lists the remaining values.

## Numbers as computed

```
MODEL CHECKS (kf = 1, gap = 0.5, atomic units)
threshold momentum transfer: 2.1069 a.u.
threshold speed: 0.24326 a.u.; pair search tested
stopping / onset law at 1e-5 above threshold: 1.0000
onset exponent from stopping: 2.5000
threshold divided by gap/(2 kf), against gap/Fermi energy:
  gap/EF = 0.1: ratio = 0.99969
  gap/EF = 0.5: ratio = 0.99250
  gap/EF = 1.0: ratio = 0.97304
  gap/EF = 2.0: ratio = 0.91954
CdTe, ROUGH INPUTS
lattice constant: 6.5 angstrom
band gap: 1.5 eV; dielectric constant: 7.0
DERIVED QUANTITIES
valence density: 0.1165 angstrom^-3
Fermi wavenumber: 1.5110 angstrom^-1
Fermi energy: 8.699 eV
plasmon energy: 12.675 eV
gap / Fermi energy: 0.1724
threshold momentum / (2 kf): 1.001848
gap/(2 hbar kf): 0.75408 angstrom/fs
full threshold speed: 0.75338 angstrom/fs
full threshold speed, converted: 0.03444 a.u.
proton energy at threshold: 29.63 eV
arsenic energy at threshold: 2206 eV
STOPPING OF A PROTON, linear response, eV/angstrom
v/v_th  v(angstrom/fs)  band gap   screening gap  no gap
 0.95     0.7157      0.000e+00  0.000e+00      2.310e-01
 1.05     0.7911      3.011e-04  0.000e+00      2.554e-01
 1.20     0.9041      7.544e-03  0.000e+00      2.920e-01
 1.50     1.1301      4.991e-02  0.000e+00      3.653e-01
 2.00     1.5068      1.681e-01  0.000e+00      4.879e-01
 3.00     2.2602      4.561e-01  0.000e+00      7.347e-01
 5.00     3.7669      1.036e+00  1.493e-01      1.236e+00
onset law / stopping at 1.05 v_th: 1.101
NEGLECTED EFFECTS AND AMBIGUITY OF THE GAP
static dielectric constant with band gap: 72.4
gap that gives the input constant: 5.175 eV
threshold with that gap: 2.5743 angstrom/fs
proton energy there: 345.9 eV
shortest reciprocal vector: 1.6743 angstrom^-1
threshold ratio with lattice momentum: 0.644
threshold ratio at half density: 1.258
threshold ratio with midgap level: 0.500
threshold ratio with proton recoil: 1.0127
thermal energy at 300 K: 0.0259 eV
carrier factor exp(-gap/2kT): 2.52e-13
proton coupling e^2/(hbar v_F): 1.251
```
